# A failing check and its repair

Subject: Axial strain of the core in a coherent core–shell nanowire.

```python
"""Axial strain of the core in a coherent core-shell nanowire.

Result under test: for equal stiffness in core and shell, the axial core strain
is  e = f * (1 - a^2/R^2),  with
  f  mismatch (free shell lattice larger than free core lattice by f),
  a  core radius, R  outer shell radius (nm).
For an isotropic round wire (Young modulus E, Poisson ratio nu) also
  transverse core strain = e (1 - 3 nu) / (2 (1 - nu)),
  axial core stress = E e / (1 - nu), radial core stress = half of that.
The independent road is a finite-element minimum of the elastic energy of a
long wire: displacements (u, v, w) depend on x, y; axial strain is uniform.
Units: nm, GPa; 1 GPa nm = 1 N/m.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

VOIGT = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


def cubic_stiffness(c11, c12, c44, axes=np.eye(3)):
    """6x6 stiffness in the frame whose rows are given in crystal axes."""
    d = np.eye(3)
    c = (c12 * np.einsum('ij,kl->ijkl', d, d)
         + c44 * (np.einsum('ik,jl->ijkl', d, d)
                  + np.einsum('il,jk->ijkl', d, d)))
    for i in range(3):
        c[i, i, i, i] += c11 - c12 - 2 * c44
    c = np.einsum('ai,bj,ck,dl,ijkl->abcd', axes, axes, axes, axes, c)
    return np.array([[c[p + q] for q in VOIGT] for p in VOIGT])


def isotropic_stiffness(young, nu):
    lam = young * nu / ((1 + nu) * (1 - 2 * nu))
    mu = young / (2 * (1 + nu))
    return cubic_stiffness(lam + 2 * mu, lam, mu)


def solve_wire(core_c, shell_c, misfit, radius, core_rings, rings=30,
               round_section=True, surface_stress=0.0):
    """Return axial strain, mean core strain, mean core stress, centre strain."""
    index, pos, ring = {}, [], []
    for i in range(-rings, rings + 1):
        for j in range(-rings, rings + 1):
            k = max(abs(i), abs(j), abs(i + j))
            if k > rings:
                continue
            p = np.array([i + 0.5 * j, np.sqrt(3) / 2 * j])
            if round_section and k > 0:
                p *= k / np.linalg.norm(p)
            index[i, j] = len(pos)
            pos.append(p * radius / rings)
            ring.append(k)
    pos, ring = np.array(pos), np.array(ring)
    tri = []
    for (i, j) in index:
        for corners in ([(i, j), (i + 1, j), (i, j + 1)],
                        [(i + 1, j), (i + 1, j + 1), (i, j + 1)]):
            if all(q in index for q in corners):
                tri.append([index[q] for q in corners])
    tri = np.array(tri)
    x, y = pos[tri, 0], pos[tri, 1]
    gx = np.roll(y, -1, axis=1) - np.roll(y, -2, axis=1)
    gy = np.roll(x, -2, axis=1) - np.roll(x, -1, axis=1)
    area = 0.5 * np.sum(x * gx, axis=1)
    assert area.min() > 0
    gx, gy = gx / (2 * area[:, None]), gy / (2 * area[:, None])
    b = np.zeros((len(tri), 6, 10))
    for n in range(3):
        b[:, 0, 3 * n] = b[:, 5, 3 * n + 1] = b[:, 4, 3 * n + 2] = gx[:, n]
        b[:, 1, 3 * n + 1] = b[:, 5, 3 * n] = b[:, 3, 3 * n + 2] = gy[:, n]
    b[:, 2, 9] = 1.0
    in_core = ring[tri].max(axis=1) <= core_rings
    stiff = np.where(in_core[:, None, None], core_c, shell_c)
    eigen = np.zeros((len(tri), 6))
    eigen[~in_core, :3] = misfit
    last = 3 * len(pos)
    dof = np.full((len(tri), 10), last)
    for n in range(3):
        for c in range(3):
            dof[:, 3 * n + c] = 3 * tri[:, n] + c
    bt_c = np.matmul(b.transpose(0, 2, 1), stiff) * area[:, None, None]
    ke = np.matmul(bt_c, b)
    fe = np.einsum('eij,ej->ei', bt_c, eigen)
    rows = np.repeat(dof, 10, axis=1).ravel()
    cols = np.tile(dof, (1, 10)).ravel()
    k = coo_matrix((ke.ravel(), (rows, cols)), shape=(last + 1,) * 2).tocsc()
    load = np.zeros(last + 1)
    np.add.at(load, dof.ravel(), fe.ravel())
    if surface_stress:
        rim = np.where(ring == rings)[0]
        rim = rim[np.argsort(np.arctan2(pos[rim, 1], pos[rim, 0]))]
        for p, q in zip(rim, np.roll(rim, -1)):
            edge = pos[q] - pos[p]
            length = np.linalg.norm(edge)
            load[3 * q:3 * q + 2] -= surface_stress * edge / length
            load[3 * p:3 * p + 2] += surface_stress * edge / length
            load[last] -= surface_stress * length
    # Remove rigid translation and in-plane rotation.
    centre, on_x = index[0, 0], index[rings, 0]
    fixed = [3 * centre, 3 * centre + 1, 3 * centre + 2, 3 * on_x + 1]
    free = np.setdiff1d(np.arange(last), fixed)
    coupling = k[:, last].toarray().ravel()
    lu = splu(k[free][:, free].tocsc())
    s_load, s_coup = lu.solve(load[free]), lu.solve(coupling[free])
    axial = ((load[last] - coupling[free] @ s_load)
             / (coupling[last] - coupling[free] @ s_coup))
    disp = np.zeros(last + 1)
    disp[free] = s_load - axial * s_coup
    disp[last] = axial
    strain = np.einsum('eij,ej->ei', b, disp[dof])
    weight = area * in_core
    mean_strain = weight @ strain / weight.sum()
    near_centre = ring[tri].max(axis=1) <= 3
    return axial, mean_strain, core_c @ mean_strain, strain[near_centre].mean(0)


# Example inputs: rough typical values for a GaAs core, InGaAs shell.
a, R, f = 20.0, 25.0, 0.01
x_in = 0.14
lattice_gaas, lattice_inas = 0.565, 0.606
c_gaas = np.array([119.0, 54.0, 60.0])
c_inas = np.array([83.0, 45.0, 40.0])
tau = 1.0
expansion_difference, cooling = 1.5e-6, 400.0
offset = 1.0

core_fraction = a**2 / R**2
chi = 1 - core_fraction
e_core = chi * f
c11, c12, c44 = c_gaas
bulk = (c11 + 2 * c12) / 3
shear = (c11 - c12 + 3 * c44) / 5
young = 9 * bulk * shear / (3 * bulk + shear)
nu = (3 * bulk - 2 * shear) / (2 * (3 * bulk + shear))


def transverse(e, p):
    return e * (1 - 3 * p) / (2 * (1 - p))


# Round isotropic wires: two core sizes, several Poisson ratios.
for rings_core, poisson in [(24, nu), (24, 0.4), (15, 0.1)]:
    c_iso = isotropic_stiffness(young, poisson)
    ez, strain, stress, middle = solve_wire(c_iso, c_iso, f, R, rings_core)
    expected = f * (1 - (rings_core / 30)**2)
    sigma = young * expected / (1 - poisson)
    # Tolerances cover the polygonal outline and the finite mesh.
    assert abs(ez / expected - 1) < 2e-3
    assert abs(strain[0] - transverse(expected, poisson)) < 0.005 * f
    assert abs(middle[0] - strain[0]) < 0.005 * f
    assert abs(stress[2] / sigma - 1) < 0.02
    assert abs(stress[0] / (sigma / 2) - 1) < 0.02
    if rings_core == 24 and poisson == nu:
        fem_round, fem_side = ez, strain[0]

# Hexagonal cubic wire along [111] with {110} side facets.
axes = np.array([np.array([1, 1, -2]) / np.sqrt(6),
                 np.array([-1, 1, 0]) / np.sqrt(2),
                 np.array([1, 1, 1]) / np.sqrt(3)])
core_c = cubic_stiffness(*c_gaas, axes)
shell_c = cubic_stiffness(*((1 - x_in) * c_gaas + x_in * c_inas), axes)
fem_hex, hex_strain, _, _ = solve_wire(core_c, core_c, f, R, 24,
                                       round_section=False)
assert abs(fem_hex / e_core - 1) < 1e-6

# Softer shell: the equal-modulus result must fail, the rod estimate hold.
fem_soft = solve_wire(core_c, shell_c, f, R, 24, round_section=False)[0]
compliance = np.linalg.inv(core_c)
E_core = 1 / compliance[2, 2]
E_shell = 1 / np.linalg.inv(shell_c)[2, 2]
rod_soft = f * E_shell * chi / (E_core * core_fraction + E_shell * chi)
assert fem_soft < e_core * 0.995
assert abs(fem_soft - rod_soft) < 5e-5

# Surface stress: mean stress -tau/R sideways and -2 tau/R along the wire.
surface_strain = (compliance @ np.array([-1, -1, -2, 0, 0, 0]) * tau / R)[2]
fem_surface = solve_wire(core_c, core_c, 0.0, R, 24, surface_stress=tau)[0]
assert abs(fem_surface / surface_strain - 1) < 0.01

# Exact length matching (1 + e_c) = (1 + f)(1 + e_s) with the force balance.
e_finite = brentq(lambda e: (1 + e) - (1 + f)
                  * (1 - e * core_fraction / chi), 0, f)
thermal_misfit = x_in * expansion_difference * cooling

# Off-centre core: best plane through the misfit field gives the curvature.
curvature = 4 * f * a**2 * offset / R**4
g = np.arange(-R + 0.05, R, 0.1)
X, Y = np.meshgrid(g, g)
inside = X**2 + Y**2 < R**2
field = np.where((X - offset)**2 + Y**2 < a**2, 0.0, f)[inside]
plane = np.column_stack([np.ones(inside.sum()), X[inside]])
fit = np.linalg.lstsq(plane, field, rcond=None)[0]
assert abs(-fit[1] / curvature - 1) < 0.01
bend_strain = curvature * (a + offset)

# Critical thickness of a planar (001) film for 60-degree dislocations;
# the side facets of a [111] wire have another geometry.
burgers = lattice_gaas / np.sqrt(2)
cos_relief, cos_line = 0.5, 0.5


def critical_balance(h):
    return h - (burgers * (1 - nu * cos_line**2) * (np.log(h / burgers) + 1)
                / (8 * np.pi * (1 + nu) * f * cos_relief))


h_crit = brentq(critical_balance, 2.0, 200.0)


def film_energy(h, elastic):
    """Areal energy of a film with two crossed dislocation arrays."""
    line = (shear * burgers**2 * (1 - nu * cos_line**2)
            / (4 * np.pi * (1 - nu)) * (np.log(h / burgers) + 1))
    return (2 * shear * (1 + nu) / (1 - nu) * elastic**2 * h
            + 2 * (f - elastic) / (burgers * cos_relief) * line)


relaxed = f * (1 - 1e-4)
assert film_energy(0.9 * h_crit, relaxed) > film_energy(0.9 * h_crit, f)
assert film_energy(1.1 * h_crit, relaxed) < film_energy(1.1 * h_crit, f)

vegard = x_in * (lattice_inas - lattice_gaas) / lattice_gaas
assert abs(vegard - f) < 0.05 * f


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Core radius", a, "nm", 0)
show("Outer radius", R, "nm", 0)
show("Shell thickness", R - a, "nm", 0)
show("Mismatch f", 100 * f, "%", 2)
show("Core area fraction", core_fraction, "", 2)
show("Shell area fraction", chi, "", 2)
show("Axial core strain, formula", 100 * e_core, "%", 4)
show("Axial shell elastic strain", 100 * (e_core - f), "%", 4)
show("Axial core strain, FEM round isotropic", 100 * fem_round, "%", 4)
show("Axial core strain, FEM hexagonal cubic", 100 * fem_hex, "%", 4)
show("Isotropic average Young modulus (GaAs)", young, "GPa", 1)
show("Isotropic average Poisson ratio (GaAs)", nu, "")
side = transverse(e_core, nu)
show("Transverse core strain, formula", 100 * side, "%", 4)
show("Transverse core strain, FEM round", 100 * fem_side, "%", 4)
show("Mean transverse core strain, FEM hexagonal",
     50 * (hex_strain[0] + hex_strain[1]), "%", 4)
show("Shell hoop elastic strain at interface", 100 * (side - f), "%", 3)
show("Rod-picture axial core stress", young * e_core, "GPa")
show("Full axial core stress", young * e_core / (1 - nu), "GPa")
show("Full radial core stress", young * e_core / (2 * (1 - nu)), "GPa")
print("Rough inputs, GaAs c11 c12 c44 (GPa):", *c_gaas)
print("Rough inputs, InAs c11 c12 c44 (GPa):", *c_inas)
show("Rough GaAs lattice constant", lattice_gaas, "nm")
show("Rough InAs lattice constant", lattice_inas, "nm")
show("Indium fraction of shell", x_in, "", 2)
show("Mismatch from linear lattice rule", 100 * vegard, "%", 2)
show("Young modulus along [111], core", E_core, "GPa", 1)
show("Young modulus along [111], shell", E_shell, "GPa", 1)
show("Softer shell: core strain, rod estimate", 100 * rod_soft, "%", 4)
show("Softer shell: core strain, FEM", 100 * fem_soft, "%", 4)
show("Exact length matching: core strain", 100 * e_finite, "%", 4)
show("Surface stress, rough input", tau, "N/m", 1)
show("Axial strain from surface stress", 100 * surface_strain, "%", 4)
show("Expansion difference InAs-GaAs, rough size",
     1e6 * expansion_difference, "1e-6/K", 1)
show("Cooling from growth, rough input", cooling, "K", 0)
show("Size of thermal mismatch change", 100 * thermal_misfit, "%", 4)
show("Size of thermal core strain change", 100 * chi * thermal_misfit, "%", 4)
show("Core offset for bending estimate", offset, "nm", 1)
show("Bending radius", 1e-3 / curvature, "um", 1)
show("Bending strain at far core edge, size", 100 * bend_strain, "%", 3)
show("Burgers vector length", burgers, "nm")
show("Planar critical thickness at f", h_crit, "nm", 1)
print("PASS")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 150, in <module>
    assert abs(ez / expected - 1) < 2e-3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the program's mesh, not in the physics. One of the two kinds of triangle was listed only if a fourth lattice point, not one of its corners, also lay inside the section, so a row of 30 shell triangles was missing along one side and the shell area fraction came out too small. Each triangle is now listed from one of its own corners, and a new assertion checks that the mesh has the full number of triangles. The formulas, the tested quantities and all tolerances are unchanged.

Repair:

```diff
@@ -54,11 +54,13 @@
             ring.append(k)
     pos, ring = np.array(pos), np.array(ring)
+    # Each triangle is listed from one of its own corners (i, j).
     tri = []
     for (i, j) in index:
         for corners in ([(i, j), (i + 1, j), (i, j + 1)],
-                        [(i + 1, j), (i + 1, j + 1), (i, j + 1)]):
+                        [(i, j), (i, j + 1), (i - 1, j + 1)]):
             if all(q in index for q in corners):
                 tri.append([index[q] for q in corners])
     tri = np.array(tri)
+    assert len(tri) == 6 * rings**2      # the section is fully covered
     x, y = pos[tri, 0], pos[tri, 1]
     gx = np.roll(y, -1, axis=1) - np.roll(y, -2, axis=1)
```

After the repair:

```
Core radius: 20 nm
Outer radius: 25 nm
Shell thickness: 5 nm
Mismatch f: 1.00 %
Core area fraction: 0.64
Shell area fraction: 0.36
Axial core strain, formula: 0.3600 %
Axial shell elastic strain: -0.6400 %
Axial core strain, FEM round isotropic: 0.3601 %
Axial core strain, FEM hexagonal cubic: 0.3600 %
Isotropic average Young modulus (GaAs): 120.9 GPa
Isotropic average Poisson ratio (GaAs): 0.234
Transverse core strain, formula: 0.0702 %
Transverse core strain, FEM round: 0.0704 %
Mean transverse core strain, FEM hexagonal: 0.0699 %
Shell hoop elastic strain at interface: -0.930 %
Rod-picture axial core stress: 0.435 GPa
Full axial core stress: 0.568 GPa
Full radial core stress: 0.284 GPa
Rough inputs, GaAs c11 c12 c44 (GPa): 119.0 54.0 60.0
Rough inputs, InAs c11 c12 c44 (GPa): 83.0 45.0 40.0
Rough GaAs lattice constant: 0.565 nm
Rough InAs lattice constant: 0.606 nm
Indium fraction of shell: 0.14
Mismatch from linear lattice rule: 1.02 %
Young modulus along [111], core: 142.4 GPa
Young modulus along [111], shell: 136.1 GPa
Softer shell: core strain, rod estimate: 0.3497 %
Softer shell: core strain, FEM: 0.3505 %
Exact length matching: core strain: 0.3577 %
Surface stress, rough input: 1.0 N/m
Axial strain from surface stress: -0.0457 %
Expansion difference InAs-GaAs, rough size: 1.5 1e-6/K
Cooling from growth, rough input: 400 K
Size of thermal mismatch change: 0.0084 %
Size of thermal core strain change: 0.0030 %
Core offset for bending estimate: 1.0 nm
Bending radius: 24.4 um
Bending strain at far core edge, size: 0.086 %
Burgers vector length: 0.400 nm
Planar critical thickness at f: 10.3 nm
PASS
```
